**Kramers partners and elastic backscattering in a helical edge**

The program tests that ⟨Θψ|V|ψ⟩ = 0 for an antiunitary Θ with Θ² = −1 and a Hermitian, time-reversal-invariant V, and that the same holds for the transition operator T = V + VGV, where G is the full Green function. On random matrices it asserts that both elements vanish to rounding, and that they do not vanish for odd V; the direct element is also nonzero for non-Hermitian V or Θ² = +1. It then solves scattering in a four-band lattice strip and asserts that reflection and transmission from T agree with those from the current to within 10⁻⁴. For five strong disorder patterns in a 300 nm strip, the same-edge reflection is at most 2.1 × 10⁻²⁹ and the reflection into the other edge at most 7.6 × 10⁻¹¹. For the first of these patterns, narrowing the strip to 120 nm raises the reflection into the other edge from 2.8 × 10⁻¹¹ to 2.5 × 10⁻⁴; the size depends strongly on the pattern. In this narrow strip the two reflection amplitudes between the edges are asserted to be equal and opposite. A magnetic exchange patch gives a same-edge reflection of 0.593. The program also asserts that the squared overlap with left movers at other energies is nonzero and grows roughly as the square of the wavevector mismatch.

## Program and output

```python
# RESULT UNDER TEST
# For an antiunitary Theta with Theta^2 = -1 and a Hermitian V that commutes
# with Theta, <Theta psi|V|psi> = 0.  The same holds for the full transition
# operator T = V + V G V, so one helical edge pair has no elastic reflection.
#
# SYMBOLS
# Ribbon: four-band lattice model, basis spin (s) x orbital (sigma = E, H),
# slices along x (spacing a), rows along y.  Energies in eV, lengths in nm.
# H0: one slice; H1: coupling of slice j to slice j+1; lam = exp(i k a).
# hv = hbar * velocity = dE/dk in eV nm.  u: mode vector, normalised per slice.
# r, t: reflection and transmission amplitudes between flux-normalised modes;
# reflected modes are the Kramers partners Theta(u) of the right movers.
import numpy as np
from scipy import constants as const
from scipy.linalg import eig, eigh, inv

rng = np.random.default_rng(7)

# ---------- 1. the theorem on random matrices, with controls ----------
dim = 12
flip = np.kron(np.eye(dim // 2), np.array([[0, 1], [-1, 0]]))


def random_complex(*shape):
    return rng.normal(size=shape) + 1j * rng.normal(size=shape)


def random_hermitian():
    x = random_complex(dim, dim)
    return (x + x.conj().T) / 2


def reversed_op(x, unitary):
    return unitary @ x.conj() @ unitary.conj().T


def partner_element(op, psi, unitary):
    return abs(np.vdot(unitary @ psi.conj(), op @ psi))


psi = random_complex(dim)
psi /= np.linalg.norm(psi)
x = random_hermitian()
v_even = (x + reversed_op(x, flip)) / 2
v_odd = (x - reversed_op(x, flip)) / 2
v_nonherm = 1j * v_odd            # commutes with Theta but is not Hermitian
v_spinless = (x + x.conj()) / 2   # invariant under K, whose square is +1
y = random_hermitian()
h_free = (y + reversed_op(y, flip)) / 2
g_free = inv((0.3 + 0.1j) * np.eye(dim) - h_free)
t_even = v_even @ inv(np.eye(dim) - g_free @ v_even)
t_odd = v_odd @ inv(np.eye(dim) - g_free @ v_odd)
el_even = partner_element(v_even, psi, flip)
el_odd = partner_element(v_odd, psi, flip)
el_nonherm = partner_element(v_nonherm, psi, flip)
el_spinless = partner_element(v_spinless, psi, np.eye(dim))
el_t_even = partner_element(t_even, psi, flip)
el_t_odd = partner_element(t_odd, psi, flip)
assert np.allclose(reversed_op(v_nonherm, flip), v_nonherm)
assert el_even < 1e-12 and el_t_even < 1e-11
assert min(el_odd, el_nonherm, el_spinless, el_t_odd) > 1e-3

# ---------- 2. ribbon model ----------
a = 5.0
A, B, D, M = 0.36, -0.70, -0.50, -0.010
bia, rashba = 0.0016, 0.002
tilt = 0.002                      # potential difference between the two edges
energy = 0.0
temperature = 4.0
kT = const.k * temperature / const.e

one = np.eye(2)
px = np.array([[0, 1], [1, 0]], complex)
py = np.array([[0, -1j], [1j, 0]])
pz = np.diag([1.0, -1.0]).astype(complex)
p_e = (one + pz) / 2
theta4 = np.kron(np.array([[0, 1], [-1, 0]]), one)
kinetic = (D * np.eye(4) + B * np.kron(one, pz)) / a**2
onsite = (-4 * D / a**2 * np.eye(4) + (M - 4 * B / a**2) * np.kron(one, pz)
          + bia * np.kron(py, py))
hop_x = kinetic + (A * np.kron(pz, px) - rashba * np.kron(py, p_e)) / (2j * a)
hop_y = kinetic + (-A * np.kron(one, py) + rashba * np.kron(px, p_e)) / (2j * a)

# highest valence and lowest conduction energy on a coarse Brillouin-zone grid;
# the true band edges lie between grid points, at about -9.96 and +10.00 meV
q = np.linspace(-np.pi, np.pi, 101)
qx, qy = np.meshgrid(q, q)
fx = np.exp(1j * qx)[..., None, None] * hop_x
fy = np.exp(1j * qy)[..., None, None] * hop_y
hb = onsite + fx + fy + np.conj(np.swapaxes(fx + fy, -1, -2))
bands = np.linalg.eigvalsh(hb)
valence_top, conduction_bottom = bands[..., 1].max(), bands[..., 2].min()
assert valence_top + tilt < energy < conduction_bottom - tilt


def make_lead(rows):
    n = 4 * rows
    h0 = np.kron(np.eye(rows), onsite).astype(complex)
    up = np.kron(np.eye(rows, k=1), hop_y)
    h0 += up + up.conj().T
    h0 += np.kron(np.diag(np.linspace(-tilt / 2, tilt / 2, rows)), np.eye(4))
    h1 = np.kron(np.eye(rows), hop_x)
    theta = np.kron(np.eye(rows), theta4)
    # all Bloch modes at the chosen energy, from the slice-to-slice transfer
    h1_inv = inv(h1)
    transfer = np.block([[h1_inv @ (energy * np.eye(n) - h0),
                          -h1_inv @ h1.conj().T],
                         [np.eye(n), np.zeros((n, n))]])
    lam, vec = eig(transfer)
    open_modes = np.abs(np.abs(lam) - 1) < 1e-6
    lam, u = lam[open_modes], vec[n:, open_modes]
    lam = lam / np.abs(lam)
    u = u / np.linalg.norm(u, axis=0)
    hv = -2 * a * np.imag(lam * np.sum(u.conj() * (h1 @ u), axis=0))
    assert len(lam) == 4 and np.sum(hv > 0) == 2
    lam, u, hv = lam[hv > 0], u[:, hv > 0], hv[hv > 0]
    weight = (np.abs(u)**2).reshape(rows, 4, 2).sum(axis=1)
    depth = a * (np.arange(1, rows + 1) @ weight)
    order = np.argsort(depth)
    lam, u, hv, depth = lam[order], u[:, order], hv[order], depth[order]
    # surface Green functions of both half-infinite leads, by decimation
    z = (energy + 1e-7j) * np.eye(n)
    alpha, beta = h1.copy(), h1.conj().T.copy()
    eps, eps_r, eps_l = h0.copy(), h0.copy(), h0.copy()
    for _ in range(60):
        g = inv(z - eps)
        ag, bg = alpha @ g, beta @ g
        agb, bga = ag @ beta, bg @ alpha
        eps_r, eps_l, eps = eps_r + agb, eps_l + bga, eps + agb + bga
        alpha, beta = ag @ alpha, bg @ beta
        if np.abs(alpha).max() + np.abs(beta).max() < 1e-15:
            break
    else:
        raise AssertionError("decimation did not converge")
    sigma_r = h1 @ inv(z - eps_r) @ h1.conj().T
    sigma_l = h1.conj().T @ inv(z - eps_l) @ h1
    return dict(rows=rows, n=n, h0=h0, h1=h1, theta=theta, lam=lam, u=u,
                hv=hv, depth=depth, sigma_l=sigma_l, sigma_r=sigma_r)


patch_slices, patch_rows, pad = 20, 16, 2
scalar_max, matrix_max = 0.030, 0.010
even_matrices = np.array([np.eye(4), np.kron(one, px), np.kron(one, pz),
                          np.kron(px, py), np.kron(py, py), np.kron(pz, py)])
for mat in even_matrices:
    assert np.allclose(reversed_op(mat, theta4), mat)


def random_patch():
    c = rng.uniform(-1, 1, size=(patch_slices, patch_rows, 6))
    c *= np.array([scalar_max] + 5 * [matrix_max])
    return np.einsum('jym,mab->jyab', c, even_matrices)


def embed(patch, lead):
    v = np.zeros((patch_slices + 2 * pad, lead['n'], lead['n']), complex)
    for j in range(patch_slices):
        for row in range(patch_rows):
            s = slice(4 * row, 4 * row + 4)
            v[j + pad, s, s] = patch[j, row]
    return v


def scatter(lead, patch):
    """Solve the open problem for both incoming right movers."""
    v = embed(patch, lead)
    count, n = len(v), lead['n']
    h1, h1d = lead['h1'], lead['h1'].conj().T
    phi = np.array([lead['u'] * lead['lam']**j for j in range(count)])
    source = v @ phi
    inverses, rhs = [], []
    for j in range(count):
        block = energy * np.eye(n) - lead['h0'] - v[j]
        b = source[j]
        if j == 0:
            block = block - lead['sigma_l']
        else:
            hg = h1d @ inverses[-1]
            block = block - hg @ h1
            b = b + hg @ rhs[-1]
        if j == count - 1:
            block = block - lead['sigma_r']
        inverses.append(inv(block))
        rhs.append(b)
    chi = np.zeros_like(phi)
    chi[-1] = inverses[-1] @ rhs[-1]
    for j in range(count - 2, -1, -1):
        chi[j] = inverses[j] @ (rhs[j] + h1 @ chi[j + 1])
    total = phi + chi
    t_phi = v @ total
    partner = np.array([lead['theta'] @ p.conj() for p in phi])
    norm = a / np.sqrt(np.outer(lead['hv'], lead['hv']))
    r = -1j * norm * np.einsum('jin,jim->nm', partner.conj(), t_phi)
    t = np.eye(2) - 1j * norm * np.einsum('jin,jim->nm', phi.conj(), t_phi)
    # currents of the scattered and total waves in the clean end slices
    r_flux = 2 * a * np.imag(np.sum(chi[0].conj() * (h1 @ chi[1]), axis=0))
    t_flux = -2 * a * np.imag(np.sum(total[-2].conj() * (h1 @ total[-1]), axis=0))
    r_flux, t_flux = r_flux / lead['hv'], t_flux / lead['hv']
    assert np.allclose(r_flux + t_flux, 1, atol=1e-4)
    assert np.allclose(np.sum(np.abs(r)**2, axis=0), r_flux, atol=1e-4)
    assert np.allclose(np.sum(np.abs(t)**2, axis=0), t_flux, atol=1e-4)
    born_back = abs(np.vdot(partner[:, :, 0], source[:, :, 0]))
    born_forward = abs(np.vdot(phi[:, :, 0], source[:, :, 0]))
    return dict(r=r, t=t, R=r_flux[0], T=t_flux[0],
                back=born_back, forward=born_forward)


wide, narrow = make_lead(60), make_lead(24)

# the Kramers partner is a left mover at the same energy
u0, lam0, hv0 = wide['u'][:, 0], wide['lam'][0], wide['hv'][0]
pu, plam = wide['theta'] @ u0.conj(), np.conj(lam0)
residual = np.linalg.norm((wide['h0'] + plam * wide['h1']
                           + wide['h1'].conj().T / plam) @ pu - energy * pu)
hv_partner = -2 * a * np.imag(plam * np.vdot(pu, wide['h1'] @ pu))
assert residual < 1e-8 and abs(hv_partner + hv0) < 1e-8

# ---------- 3. disorder, narrow ribbon, magnetic patch ----------
patches = [random_patch() for _ in range(5)]
runs = [scatter(wide, p) for p in patches]
same_edge = max(abs(s['r'][0, 0])**2 for s in runs)
other_edge = max(abs(s['r'][1, 0])**2 for s in runs)
lowest_T = min(s['T'] for s in runs)
assert same_edge < 1e-12 and lowest_T > 0.999
assert max(s['back'] for s in runs) < 1e-10
assert min(s['forward'] for s in runs) > 1e-5

slim = scatter(narrow, patches[0])
slim_same, slim_other = abs(slim['r'][0, 0])**2, abs(slim['r'][1, 0])**2
antisymmetry = abs(slim['r'][0, 1] + slim['r'][1, 0])
wide_other = abs(runs[0]['r'][1, 0])**2
assert slim_same < 1e-12 and antisymmetry < 1e-6
assert slim_other > 1e-6 and slim_other > 100 * wide_other

exchange = 0.005
magnetic_patch = np.broadcast_to(exchange * np.kron(px, one),
                                 (patch_slices, patch_rows, 4, 4))
magnet = scatter(wide, magnetic_patch)
magnet_same = abs(magnet['r'][0, 0])**2
assert magnet_same > 1e-2

# ---------- 4. overlap open to inelastic backscattering ----------
k0 = np.angle(lam0) / a


def off_partner_overlap(dk):
    phase = np.exp(1j * (-k0 - dk) * a)
    hk = wide['h0'] + phase * wide['h1'] + np.conj(phase) * wide['h1'].conj().T
    e, w = eigh(hk)
    best = np.argmax(np.abs(w.conj().T @ pu))
    return abs(np.vdot(w[:, best], u0))**2, e[best]


dk = kT / hv0
overlap_0 = abs(np.vdot(pu, u0))**2
overlap_1, e_1 = off_partner_overlap(dk)
overlap_2, e_2 = off_partner_overlap(2 * dk)
assert overlap_0 < 1e-20 and overlap_1 > 1e-14
assert 3 < overlap_2 / overlap_1 < 5   # quadratic law, next order allowed for
assert abs((e_1 - energy) / kT - 1) < 0.1

activation = np.exp(-min(conduction_bottom - energy, energy - valence_top) / kT)
g0 = const.e**2 / const.h * 1e6

# ---------- 5. output ----------
print("RANDOM 12x12 MATRICES, |<Theta psi|X|psi>| (dimensionless)")
print(f"X=V even, Hermitian: {el_even:.1e}; its T operator: {el_t_even:.1e}")
print(f"X=V odd: {el_odd:.3f}; its T operator: {el_t_odd:.3f}")
print(f"X=V even, not Hermitian: {el_nonherm:.3f}")
print(f"X=V even, Theta^2=+1: {el_spinless:.3f}")
print("RIBBON INPUTS")
print(f"a = {a:.1f} nm, A = {A:.2f} eV nm, M = {M*1e3:.1f} meV")
print(f"B = {B:.2f} eV nm^2, D = {D:.2f} eV nm^2")
print(f"inversion asymmetry = {bia*1e3:.1f} meV, Rashba = {rashba*1e3:.1f} meV nm")
print(f"edge-to-edge potential = {tilt*1e3:.1f} meV, E_F = {energy*1e3:.1f} meV")
print(f"widths = {wide['rows']*a:.0f} nm and {narrow['rows']*a:.0f} nm")
print(f"patch = {patch_slices*a:.0f} nm long, {patch_rows*a:.0f} nm deep")
print(f"disorder: scalar up to {scalar_max*1e3:.0f} meV, "
      f"five others up to {matrix_max*1e3:.0f} meV")
print(f"exchange in magnetic patch = {exchange*1e3:.1f} meV")
print("MODES OF THE WIDE RIBBON AT E_F")
print(f"highest bulk valence energy on coarse k grid = {valence_top*1e3:.2f} meV")
print(f"lowest bulk conduction energy on coarse k grid = {conduction_bottom*1e3:.2f} meV")
print(f"lower-edge right mover: k = {k0:.5f} 1/nm, hbar v = {hv0:.4f} eV nm")
print(f"velocity = {hv0*const.e*1e-9/const.hbar:.3e} m/s")
print(f"partner: hbar v = {hv_partner:.4f} eV nm, residual = {residual:.1e} eV")
print(f"mean depth of lower-edge mode = {wide['depth'][0]:.1f} nm")
print("FIVE DISORDER PATTERNS, WIDE RIBBON")
print(f"largest |<Theta phi|V|phi>| = {max(s['back'] for s in runs)*1e3:.1e} meV")
print("|<phi|V|phi>| = "
      + ", ".join(f"{s['forward']*1e3:.2f}" for s in runs) + " meV")
print(f"largest same-edge reflection = {same_edge:.1e}")
print(f"largest reflection into other edge = {other_edge:.1e}")
print(f"lowest transmission from current = {lowest_T:.8f}")
print(f"lowest edge conductance = {g0*lowest_T:.3f} uS (e^2/h = {g0:.3f} uS)")
print("FIRST PATTERN, BOTH WIDTHS")
print(f"narrow: same-edge reflection = {slim_same:.1e}")
print(f"narrow: reflection into other edge = {slim_other:.3e}")
print(f"wide: reflection into other edge = {wide_other:.1e}")
print(f"narrow: |r12| = {abs(slim['r'][0, 1]):.5f}, |r12 + r21| = {antisymmetry:.1e}")
print("MAGNETIC PATCH, WIDE RIBBON")
print(f"|<Theta phi|V|phi>| = {magnet['back']*1e3:.2f} meV")
print(f"same-edge reflection, T operator = {magnet_same:.5f}")
print(f"total reflection, current = {magnet['R']:.5f}")
print(f"transmission, current = {magnet['T']:.5f}")
print(f"edge conductance = {g0*magnet['T']:.2f} uS")
print("NEGLECTED EFFECTS")
print(f"temperature = {temperature:.1f} K, k_B T = {kT*1e3:.4f} meV")
print(f"activation factor from coarse-grid energies = {activation:.1e}")
print(f"squared overlap with partner = {overlap_0:.1e}")
print(f"squared overlap, energy change {1e3*(e_1-energy):.3f} meV = {overlap_1:.2e}")
print(f"squared overlap, energy change {1e3*(e_2-energy):.3f} meV = {overlap_2:.2e}")
print("finished without a failed check")
```

Output:

```
RANDOM 12x12 MATRICES, |<Theta psi|X|psi>| (dimensionless)
X=V even, Hermitian: 2.3e-16; its T operator: 4.7e-16
X=V odd: 0.517; its T operator: 0.255
X=V even, not Hermitian: 0.517
X=V even, Theta^2=+1: 0.872
RIBBON INPUTS
a = 5.0 nm, A = 0.36 eV nm, M = -10.0 meV
B = -0.70 eV nm^2, D = -0.50 eV nm^2
inversion asymmetry = 1.6 meV, Rashba = 2.0 meV nm
edge-to-edge potential = 2.0 meV, E_F = 0.0 meV
widths = 300 nm and 120 nm
patch = 100 nm long, 80 nm deep
disorder: scalar up to 30 meV, five others up to 10 meV
exchange in magnetic patch = 5.0 meV
MODES OF THE WIDE RIBBON AT E_F
highest bulk valence energy on coarse k grid = -10.13 meV
lowest bulk conduction energy on coarse k grid = 10.13 meV
lower-edge right mover: k = -0.02488 1/nm, hbar v = 0.2511 eV nm
velocity = 3.815e+05 m/s
partner: hbar v = -0.2511 eV nm, residual = 4.9e-16 eV
mean depth of lower-edge mode = 13.3 nm
FIVE DISORDER PATTERNS, WIDE RIBBON
largest |<Theta phi|V|phi>| = 9.4e-16 meV
|<phi|V|phi>| = 4.08, 15.09, 11.38, 27.38, 7.41 meV
largest same-edge reflection = 2.1e-29
largest reflection into other edge = 7.6e-11
lowest transmission from current = 1.00000026
lowest edge conductance = 38.740 uS (e^2/h = 38.740 uS)
FIRST PATTERN, BOTH WIDTHS
narrow: same-edge reflection = 7.9e-28
narrow: reflection into other edge = 2.528e-04
wide: reflection into other edge = 2.8e-11
narrow: |r12| = 0.01590, |r12 + r21| = 8.2e-15
MAGNETIC PATCH, WIDE RIBBON
|<Theta phi|V|phi>| = 24.23 meV
same-edge reflection, T operator = 0.59319
total reflection, current = 0.59319
transmission, current = 0.40681
edge conductance = 15.76 uS
NEGLECTED EFFECTS
temperature = 4.0 K, k_B T = 0.3447 meV
activation factor from coarse-grid energies = 1.7e-13
squared overlap with partner = 0.0e+00
squared overlap, energy change 0.345 meV = 2.98e-07
squared overlap, energy change 0.690 meV = 1.23e-06
finished without a failed check
```
